\section*{Problem}

A plate of thickness $t$ has its easy axis along the normal $z$. Its domains have magnetization $\pm M_s$ along $z$ and refine by repeated splitting towards both faces. Find the domain width in the middle of the plate, the energy per plate area and the domain width at the faces. Evaluate the results for a model SmCo$_5$ grain of thickness 100~$\mu$m.

\section*{Premises and conventions}

SI units are used, with $K_d=\mu_0M_s^2/2$ and $l=\sigma/(\mu_0M_s^2)=\sigma/(2K_d)$.

\begin{enumerate}
\item The magnetization is $\mathbf M=M_s\,m\,\mathbf e_z$ with $m=\pm1$. It does not depend on $y$, and it is periodic in $x$ with zero mean.
\item A domain wall costs $\sigma$ per area. Wall lengths are taken to leading order in the wall slope; part (e) bounds the slope.
\item The middle of the plate holds plain stripes of width $w$. Towards each face follow $M$ generations, numbered $n=0,\dots,M-1$. Generation $n$ has height $L_n$ and takes the stripe width from $w_n=w/2^n$ to $w_n/2$. The walls in a generation are straight, and the lower half of the plate mirrors the upper half.
\item The stray-field energy is replaced by the upper bound of part (a). The minimum sought is that of the resulting energy in this family of patterns.
\end{enumerate}

All energies $E$ are per area of the plate.

\section*{Solution}

\subsection*{(a) An upper bound for the stray-field energy}

The stray field $\mathbf h_d=-\nabla\varphi$ obeys $\nabla\cdot(\mathbf h_d+\mathbf M)=0$. Let $\mathbf h$ be any other field of finite energy, periodic in $x$, with $\nabla\cdot(\mathbf h+\mathbf M)=0$. Then $\mathbf g=\mathbf h-\mathbf h_d$ has no divergence, and integration by parts gives $\int\mathbf h_d\cdot\mathbf g\,dV=-\int\nabla\varphi\cdot\mathbf g\,dV=0$. Therefore
\begin{equation}
\frac{\mu_0}{2}\int \mathbf h^2\,dV=\frac{\mu_0}{2}\int \mathbf h_d^2\,dV+\frac{\mu_0}{2}\int \mathbf g^2\,dV\;\ge\;\frac{\mu_0}{2}\int \mathbf h_d^2\,dV .
\end{equation}
Any admissible $\mathbf h$ thus gives an upper bound. Inside the plate we choose a field along $x$. With
\begin{equation}
u(x,z)=\int_0^x m(x',z)\,dx',\qquad h_x=-M_s\,\frac{\partial u}{\partial z},
\end{equation}
we have $\partial_xh_x=-M_s\,\partial_zm$, as required. The energy density inside is $K_d(\partial_zu)^2$.

\subsection*{(b) One generation}

Consider one generation with initial stripe width $w$ and height $L$, and let $z$ run from $0$ to $L$ in it. It is enough to describe the strip $0\le x\le w$, since reflections at $x=0$ and $x=w$ continue the pattern. Two walls stand at
\begin{equation}
a(z)=\frac w2-\frac{wz}{4L},\qquad b(z)=w-\frac{wz}{4L},
\end{equation}
with $m=+1$ for $x<a$, $m=-1$ for $a<x<b$ and $m=+1$ for $x>b$. At $z=0$ the last domain has zero width, and the stripes have width $w$. At $z=L$ the walls stand at $w/4$ and $3w/4$, so the stripes have width $w/2$. This is the initial pattern of the next generation, so no charge arises where generations meet.

Integration of $m$ gives
\begin{equation}
u=\begin{cases}x,&x<a,\\ 2a-x,&a<x<b,\\ x+2a-2b,&x>b.\end{cases}
\end{equation}
Because $b-a=w/2$, $u$ vanishes at $x=w$ for every $z$, and the reflected fields join without a jump. The derivative $\partial_zu$ is $2a'=-w/(2L)$ between the walls and zero elsewhere. The field thus fills a region of width $w/2$ in the strip, and its energy per plate area is
\begin{equation}
\frac{K_d}{w}\left(\frac{w}{2L}\right)^2\frac w2\,L=\frac{K_dw^2}{8L}.
\end{equation}
This is the price of tilted walls. The strip contains two walls, which cost $2\sigma L/w$ per area.

\subsection*{(c) The faces}

Let the stripes at a face have width $s$. Inside, $h_z=0$, so continuity of $h_z+M_z$ requires $h_z=M_sm$ just outside. With $x$ now measured from a wall,
\begin{equation}
m=\sum_{j\ \mathrm{odd}}\frac{4}{\pi j}\sin\frac{\pi jx}{s}.
\end{equation}
Outside we take the gradient field with these normal components that decays away from the face. Each harmonic has $k_j=\pi j/s$ and equal amplitudes of $h_x$ and $h_z$. Its $x$-average of $\mathbf h^2$ is therefore $M_s^2(4/\pi j)^2e^{-2k_jd}$ at distance $d$ from the face. Integration over $d$ gives a factor $1/(2k_j)$, and
\begin{equation}
E_{\rm face}=K_d\sum_{j\ \mathrm{odd}}\frac{16}{\pi^2j^2}\,\frac{s}{2\pi j}=c\,K_ds,\qquad c=\frac{7\zeta(3)}{\pi^3},
\end{equation}
where $\sum_{j\ \rm odd}j^{-3}=7\zeta(3)/8$ was used. The value is $c=$ 0.271. This field and the inner one occupy different regions, so there is no cross term.

\subsection*{(d) Best heights of the generations}

The plain middle part has height $t-2\sum L_n$ and costs $\sigma/w$ per height. Together with two sets of generations and two faces,
\begin{equation}
E=\frac{\sigma t}{w}+2\sum_{n=0}^{M-1}\left[\frac{\sigma}{w}\,(2^{n+1}-1)L_n+\frac{K_dw_n^2}{8L_n}\right]+2cK_d\frac{w}{2^M}.
\end{equation}
The factor $2^{n+1}-1$ is the wall density $2/w_n$ of the generation minus the density $1/w$ that it replaces, in units of $1/w$. Setting the derivative with respect to $L_n$ to zero gives
\begin{equation}
L_n=w_n\sqrt{\frac{K_dw}{8\sigma(2^{n+1}-1)}} .
\end{equation}
This is a minimum, since the bracket has the form $AL_n+B/L_n$ with positive $A$ and $B$. The two terms of the bracket are then equal, and their sum is
\begin{equation}
\varepsilon_n=2\sqrt{\frac{\sigma(2^{n+1}-1)}{w}\,\frac{K_dw_n^2}{8}}=\sqrt{\sigma K_dw_n\left(1-2^{-n-1}\right)} .
\end{equation}

\subsection*{(e) Where the splitting stops}

Adding generation $n$ costs $\varepsilon_n$ at each face and lowers the face energy from $cK_dw_n$ to $cK_dw_n/2$. It pays if $cK_dw_n/2>\varepsilon_n$. Squaring and dividing by $w_n$ turns this into
\begin{equation}
w_n>w_*\left(1-2^{-n-1}\right),\qquad w_*=\frac{4\sigma}{c^2K_d}=\frac{8}{c^2}\,l .
\end{equation}
As $n$ grows, the left side falls and the right side rises. The inequality therefore holds up to some $n=M-1$ and fails from $n=M$ onwards, which fixes the best $M$ at given $w$. The stripe width at the face is $w_s=w_M$. Failure at $n=M$ and validity at $n=M-1$ give, for $M\ge1$,
\begin{equation}
\frac{w_*}{2}\left(1-2^{-M}\right)<w_s\le w_*\left(1-2^{-M-1}\right).
\end{equation}
For many generations $w_s$ lies between $w_*/2$ and $w_*$. It is a fixed multiple of $l$ to within a factor of two, whatever the thickness.

The wall slope in generation $n$ is $w_n/(4L_n)$, and its square is $\sigma(1-2^{-n-1})/(K_dw_n)$. For each generation that pays, this is less than $c^2/4$. Since $\sqrt{1+q^2}\le1+q^2/2$, the leading-order wall length is short by a relative amount below $c^2/8$, which is 0.92 percent.

\subsection*{(f) The width in the middle}

The energy of all generations at both faces, continued to infinite $n$, is
\begin{equation}
2\sum_{n=0}^{\infty}\varepsilon_n=S\sqrt{2\sigma K_dw},\qquad S=\sum_{n=0}^{\infty}\frac{\sqrt{2^{n+1}-1}}{2^n}.
\end{equation}
The terms are below $\sqrt2\,2^{-n/2}$, so the series converges; $S=$ 4.21. Define
\begin{equation}
f(w)=\frac{\sigma t}{w}+S\sqrt{2\sigma K_dw}.
\end{equation}

The generations beyond $M-1$ do not pay, so the energy $E(w)$ at the best $M$ is at most $f(w)$. It lies below $f(w)$ by no more than the omitted tail. With $\varepsilon_n<\sqrt{\sigma K_dw_n}$, $w_M<w_*$ and $\sum_{n\ge0}2^{-n/2}=2+\sqrt2$,
\begin{equation}
0\le f(w)-E(w)\le2(2+\sqrt2)\sqrt{\sigma K_dw_*}=C\sigma,\qquad C=\frac{4(2+\sqrt2)}{c}.
\end{equation}
This difference stays bounded as $t$ grows.

Now minimize $f$. The condition $f'(w)=0$ reads
\begin{equation}
\frac{\sigma t}{w^2}=\frac S2\sqrt{\frac{2\sigma K_d}{w}},
\end{equation}
or $w^{3/2}=(t/S)\sqrt{2\sigma/K_d}$. Hence
\begin{equation}
w_b=\left(\frac{2\sigma}{K_d}\right)^{1/3}\left(\frac tS\right)^{2/3}=(4l)^{1/3}\left(\frac tS\right)^{2/3}.
\end{equation}
At this width the second term of $f$ is twice the first, so
\begin{equation}
E_b=f(w_b)=\frac{3\sigma t}{w_b}=\frac{3}{2^{1/3}}\,S^{2/3}\,\sigma^{2/3}K_d^{1/3}t^{1/3}.
\end{equation}

The pattern must fit into the plate. At $w=w_b$ the generations fill at most the fraction
\begin{equation}
\frac{2}{t}\sum_{n=0}^{\infty}L_n=\frac GS,\qquad G=\sum_{n=0}^{\infty}\frac{1}{2^n\sqrt{2^{n+1}-1}},
\end{equation}
which equals 0.340. This is below one, so the middle part has positive height.

It remains to show that the minimum of $E$ approaches that of $f$. Let $\hat w$ minimize $E$ among the patterns that fit. Then $f(\hat w)-C\sigma\le E(\hat w)\le E(w_b)\le f(w_b)$, and with $y=\hat w/w_b$,
\begin{equation}
1\le\frac{f(\hat w)}{f(w_b)}=\frac{1}{3y}+\frac{2\sqrt y}{3}\le1+\frac{C\sigma}{E_b}.
\end{equation}
For fixed $\sigma$ and $K_d$, $E_b$ grows as $t^{1/3}$, so the right side tends to one. The middle expression equals one at $y=1$ alone and grows on both sides of it. Hence $\hat w/w_b\to1$ and $E(\hat w)/E_b\to1$ as $t/l\to\infty$. In this limit
\begin{equation}
w\propto l^{1/3}t^{2/3},\qquad E\propto\sigma^{2/3}K_d^{1/3}t^{1/3},\qquad w_s\propto l\,t^0,
\end{equation}
where the last relation holds to within the factor of two found in part (e). This is the two-thirds law for the stated family.

\subsection*{(g) Numerical illustration: the SmCo$_5$ model grain}

The grain is treated as a plate with $t=$ 100~$\mu$m. The wall energy $\sigma=$ 0.05~J/m$^2$ and the polarization $\mu_0M_s=$ 1.0~T are assumed parameters, so the results belong to the model. They give $K_d=$ 398~kJ/m$^3$ and $l=$ 62.8~nm. The formulas yield
\begin{itemize}
\item $w_b=$ 5.21~$\mu$m for the width in the middle,
\item $E_b=$ 2.88~J/m$^2$ for the energy per area,
\item $w_*=$ 6.83~$\mu$m for the scale of the width at the faces.
\end{itemize}

The asymptotic law requires $E_b\gg C\sigma$. Here $C\sigma=$ 2.52~J/m$^2$, which is more than half of $E_b$, so the energy at finite $M$ has to be minimized directly:
\begin{equation}
E_M(w)=\frac{\sigma t}{w}+\sqrt{2\sigma K_dw}\,\sum_{n=0}^{M-1}\frac{\sqrt{2^{n+1}-1}}{2^n}+\frac{2cK_dw}{2^M}.
\end{equation}
The minima for $M=0,1,2,3$ are 2.08, 1.97, 2.07 and 2.23~J/m$^2$. The lowest of these belongs to one generation, with $w=$ 5.78~$\mu$m in the middle and 2.89~$\mu$m at the faces.

Plain stripes must also be compared with a better trial field. If the flux at each face leaves equally to both sides, the amplitudes halve and the field fills two half-spaces, so the face energy is $cK_dw/2$. The two faces carry opposite charges opposite each other, which lowers the energy further. Plain stripes therefore cost at most
\begin{equation}
\min_w\left(\frac{\sigma t}{w}+cK_dw\right)=2\sqrt{c\,\sigma K_dt},
\end{equation}
here 1.47~J/m$^2$. This is below the branched values, which are themselves upper bounds by part (a), so the comparison does not decide whether the grain gains by branching. The value of $w_b$ above is an extrapolation of the law to this thickness.

The energy $E_b$ falls below the plain-stripe value when $t$ exceeds
\begin{equation}
t_\times=\frac{729\,S^4}{256\,c^3}\,\frac{\sigma}{K_d},
\end{equation}
which follows from equating the two expressions and solving for $t$. For the assumed parameters $t_\times=$ 5.63~mm. At that thickness the law gives $w_b=$ 76.6~$\mu$m in the middle, while the scale $w_*$ at the faces is still 6.83~$\mu$m.